# Curvature of a Stressed Bilayer and the Range of Stoney's Formula

## Result

A film of thickness $h_f$ is bonded to a substrate of thickness $h_s$. While the substrate is held flat and unstrained, the film carries the same elastic strain $\epsilon_m$ in every in-plane direction (tension positive). When the plate is released, linear plate theory gives it the uniform curvature

$$\kappa=\frac{6\epsilon_m}{h_s}\,\frac{hm(1+h)}{\Delta},\qquad \Delta=1+4hm+6h^2m+4h^3m+h^4m^2, \tag{1}$$

with $h=h_f/h_s$ and $m=M_f/M_s$. Here $M=E/(1-\nu)$ is the biaxial modulus of a layer with Young's modulus $E$ and Poisson ratio $\nu$. Positive $\kappa$ means concave on the film side. With the mismatch stress $\sigma_m=M_f\epsilon_m$, the limit $h\to0$ at fixed $m$ is Stoney's formula,

$$\kappa_{St}=\frac{6\sigma_m h_f}{M_s h_s^2}=\frac{6\epsilon_m hm}{h_s}. \tag{2}$$

To obtain stress from a measured curvature, use

$$\sigma_m=\frac{\kappa M_sh_s^2}{6h_f}\,\frac{\Delta}{1+h},\qquad \bar\sigma=\frac{\kappa M_sh_s^2}{6h_f}\,\frac{1+h^3m}{1+h}, \tag{3}$$

where $\bar\sigma$ is the mean stress left in the film after bending. If the plate was not flat before deposition, $\kappa$ is the change of curvature, provided the initial bow is also small against the thickness. A larger initial bow couples bending to stretching. The change of curvature is then generally not uniform over the plate and differs from (1).

The assumptions are linear elasticity, layers isotropic in the plane, perfect bonding, free edges, small slopes, a bow small against the thickness, and a lateral size large against the thickness. The two Poisson ratios may differ.

## Energy of a strained layer

The faces are free, so each layer is in plane stress. For principal in-plane strains $\epsilon_1,\epsilon_2$ the energy density is

$$u=\frac{E}{2(1-\nu^2)}\left(\epsilon_1^2+\epsilon_2^2+2\nu\epsilon_1\epsilon_2\right).$$

Put $\epsilon_1=s+d$ and $\epsilon_2=s-d$. Then $\epsilon_1^2+\epsilon_2^2=2s^2+2d^2$ and $\epsilon_1\epsilon_2=s^2-d^2$, so the bracket is $2(1+\nu)s^2+2(1-\nu)d^2$ and

$$u=Ms^2+\frac{E}{1+\nu}\,d^2. \tag{4}$$

An equibiaxial strain $\epsilon$ costs $M\epsilon^2$. Two equal stresses do work, $du=2\sigma\,d\epsilon$, hence $\sigma=M\epsilon$.

## Minimisation

Measure $z$ from the substrate midplane towards the film. The substrate fills $-h_s/2<z<h_s/2$, and the film lies above it with its midplane at $z_f=(h_s+h_f)/2$. Let the plate take the shape $w=\kappa r^2/2$, with normals remaining normal. The radial displacement is $\epsilon_0r-z\,w'=(\epsilon_0-\kappa z)r$, so the radial and hoop strains are both $\epsilon_0-\kappa z$. The film has $\epsilon_m$ in addition. The energy per unit area is

$$V=M_s\int_{sub}(\epsilon_0-\kappa z)^2dz+M_f\int_{film}(\epsilon_0-\kappa z+\epsilon_m)^2dz. \tag{5}$$

The integrals of $1,z,z^2$ are $h_s,\,0,\,h_s^3/12$ over the substrate and $h_f,\,h_fz_f,\,h_fz_f^2+h_f^3/12$ over the film. Define

$$A=M_sh_s+M_fh_f,\quad B=M_fh_fz_f,\quad D=\frac{M_sh_s^3}{12}+M_fh_f\left(z_f^2+\frac{h_f^2}{12}\right),\quad F=M_fh_f\epsilon_m .$$

Expanding (5) gives

$$V=F\epsilon_m+2F(\epsilon_0-\kappa z_f)+A\epsilon_0^2-2B\epsilon_0\kappa+D\kappa^2. \tag{6}$$

Setting the derivatives with respect to $\epsilon_0$ and $\kappa$ to zero, and dividing by 2,

$$A\epsilon_0-B\kappa=-F,\qquad -B\epsilon_0+D\kappa=Fz_f. \tag{7}$$

The first equation says that the net in-plane force vanishes, the second that the net bending moment vanishes.

For the determinant write $a=M_sh_s$, so that $M_fh_f=a\,hm$ and $z_f=h_s(1+h)/2$. The terms in $z_f^2$ are $(a+a\,hm)\,a\,hm\,z_f^2-(a\,hm)^2z_f^2=a^2hm\,z_f^2$. Therefore

$$AD-B^2=\frac{a^2h_s^2}{12}\left[(1+hm)(1+h^3m)+3hm(1+h)^2\right]. \tag{8}$$

The products are $1+hm+h^3m+h^4m^2$ and $3hm+6h^2m+3h^3m$. Their sum is $\Delta$, so $AD-B^2=a^2h_s^2\Delta/12$. This is positive, as is $A$, so the stationary point is the unique minimum of (6).

Solving (7) for the curvature,

$$\kappa=\frac{AFz_f-BF}{AD-B^2}=\frac{Fz_f(A-M_fh_f)}{AD-B^2}=\frac{Fz_fa}{AD-B^2}.$$

Inserting $F=a\,hm\,\epsilon_m$ and $z_f$,

$$\kappa=a^2hm\,\epsilon_m\frac{h_s(1+h)}{2}\cdot\frac{12}{a^2h_s^2\Delta},$$

which is (1). For the midplane strain,

$$\epsilon_0=\frac{-FD+BFz_f}{AD-B^2}=-\frac{F(D-M_fh_fz_f^2)}{AD-B^2}=-\epsilon_m\frac{hm(1+h^3m)}{\Delta}, \tag{9}$$

because $D-M_fh_fz_f^2=ah_s^2(1+h^3m)/12$.

### Why no other plate shape does better

The minimisation assumed a spherical cap. In the state found, the stress at each depth is equal in all in-plane directions, and its force and moment resultants $N_{ij}$ and $M_{ij}$ vanish at every point of the plate. For any other small-slope plate displacement the first-order energy change is

$$\delta V_{tot}=\int\left(N_{ij}\,\delta\epsilon_{ij}+M_{ij}\,\delta\kappa_{ij}\right)dA=0 .$$

The remaining change is the quadratic form (4) evaluated on the added strains. It is positive unless the added displacement is a rigid motion. Beyond their part in $M_s$ and $M_f$, the Poisson ratios do not enter, because the $d^2$ term of (4) is not excited.

The same argument covers a crystalline wafer with a threefold or fourfold axis along its normal: by symmetry an equibiaxial strain there produces an equibiaxial stress, and $M_s$ is the ratio of the two.

## Stress and energy left after bending

The mean film strain is $\bar\epsilon=\epsilon_m+\epsilon_0-\kappa z_f$. From (1), $\kappa z_f=3\epsilon_mhm(1+h)^2/\Delta$. With (9) and the form of $\Delta$ in (8),

$$\frac{\bar\epsilon}{\epsilon_m}=\frac{\Delta-hm(1+h^3m)-3hm(1+h)^2}{\Delta}=\frac{1+h^3m}{\Delta}=\frac{\bar\sigma}{\sigma_m}. \tag{10}$$

The energy falls by the same factor. Multiply the first equation of (7) by $\epsilon_0$, the second by $\kappa$, and add: the quadratic part of (6) equals $-F(\epsilon_0-\kappa z_f)$. Hence $V_{min}=F(\epsilon_m+\epsilon_0-\kappa z_f)=F\bar\epsilon$, against $F\epsilon_m$ in the flat state.

Dividing (1) by (10) gives the second form in (3). If Stoney's formula is used to convert the curvature to a stress, it returns

$$\sigma_{St}=\frac{\kappa M_sh_s^2}{6h_f}=\sigma_m\frac{1+h}{\Delta}=\bar\sigma\,\frac{1+h}{1+h^3m}. \tag{11}$$

To first order in $h$, this number differs from the stress that remains by $h\sigma_m$ and from the mismatch stress by $(1-4m)h\sigma_m$. For a thin film it is therefore closer to the stress that remains when $m>1/2$. The film modulus enters $\bar\sigma$ through $h^3m$ alone, so as long as $h^3m\ll1$ the mean stress can be extracted even when $M_f$ is poorly known. Extracting $\sigma_m$ needs $M_f$ already at first order in $h$.

## Limits

**Thin film.** From (1) and (2), $\kappa/\kappa_{St}=(1+h)/\Delta$. At fixed $m$, $1/\Delta=1-4mh+(16m^2-6m)h^2+\dots$, so

$$\frac{\kappa}{\kappa_{St}}=1+(1-4m)h+(16m^2-10m)h^2+O(h^3). \tag{12}$$

The $+h$ comes from the longer lever arm of a film of finite thickness, and the $-4mh$ from the film's own stiffness. They cancel at $m=1/4$, where the ratio is $1-\tfrac32h^2$ to this order.

**Thin but stiff film.** A small $h$ does not suffice for Stoney's formula. Hold $hm=p$ fixed while $h\to0$. Then $\Delta=1+4p+6hp+4h^2p+h^2p^2\to1+4p$, and $\kappa/\kappa_{St}\to1/(1+4p)$. The condition is $h\ll1$ together with $4hm\ll1$.

**Thick film.** For $h\to\infty$ at fixed $m$, $hm(1+h)\to h^2m$ and $\Delta\to h^4m^2$, so $\kappa\to6\epsilon_mM_sh_s/(M_fh_f^2)$. This is Stoney's formula with the layers exchanged: the original substrate is now the thin strained layer.

**Maximum.** The curvature rises with film thickness at first and falls in the end, so at fixed $\epsilon_m$, $m$ and $h_s$ it has a maximum. For $m=1$, $\Delta=(1+h)^4$ and $\kappa\propto h/(1+h)^3$. The derivative is proportional to $1-2h$, so the maximum is at $h=1/2$. Stoney's formula has no maximum.

## Worked example: AlN on a wafer and on a thinned plate

The film is sputtered AlN with rough typical values $M_f=430$ GPa and $\nu_f=0.25$, under a tensile mismatch stress of 300 MPa. The substrate has round values $M_s=180$ GPa and $\nu_s=0.28$. Thus $m=2.389$ and $\epsilon_m=0.300/430=6.98\times10^{-4}$.

**Wafer.** Take $h_s=525$ µm, $h_f=1$ µm and radius $R=50$ mm. Stoney's formula gives

$$\kappa_{St}=\frac{6(3\times10^8)(10^{-6})}{(1.8\times10^{11})(5.25\times10^{-4})^2}=0.0363\ \mathrm{m^{-1}}.$$

With $h=0.001905$ and $4hm=0.0182$, the ratio $(1+h)/\Delta$ is 0.984. The curvature is 0.0357 m⁻¹, the radius of curvature 28.0 m, and the bow $\kappa R^2/2=44.6$ µm. The stress left in the film is 294.6 MPa, and Stoney's formula would report 295.2 MPa.

**Thinned plate.** The same kind of film, now 2 µm thick, is deposited on a thick wafer, which is then thinned to 10 µm and released as a free disc of radius 0.25 mm. Here $h=0.2$, $hm=0.4778$, and

$$\Delta=1+1.9111+0.5733+0.0764+0.0091=3.570 .$$

Stoney's curvature is 200 m⁻¹. The ratio is $1.2/3.570=0.336$, so the plate has $\kappa=67.2$ m⁻¹, a radius of curvature of 14.9 mm and a bow of 2.10 µm. The remaining stress fraction is $1.0191/3.570=0.2855$, or 85.6 MPa. Stoney's formula would report 100.8 MPa: 18 % above the mean stress present, but 66 % below the mismatch stress.

Force balance can be checked by hand. The substrate's mean stress is $M_s\epsilon_0=180\ \mathrm{GPa}\times(-9.52\times10^{-5})=-17.1$ MPa. Over 10 µm this is $-171$ N/m, against $+171$ N/m from 85.6 MPa over 2 µm. The film stress is not uniform: it falls by $M_f\kappa h_f=58$ MPa from the interface to the free surface.

For this modulus ratio the departure from Stoney's curvature grows quickly:

| $h$ | $\kappa/\kappa_{St}$ | $1+(1-4m)h$ |
|---|---|---|
| 0.001 | 0.9915 | 0.9914 |
| 0.01 | 0.921 | 0.914 |
| 0.1 | 0.522 | 0.144 |
| 0.5 | 0.137 | −3.28 |

The full curvature is 5 % below Stoney's at $h=0.0061$, a film of 3.2 µm on the 525 µm wafer. The first-order correction is useful near $h=0.01$ and useless at $h=0.1$. The maximum curvature lies at $h=0.34$.

## Checks against less restricted models

A finite-element solution of solid elasticity, which does not assume that normals stay normal inside the disc, was computed for the thinned plate. With the rim section kept plane but free to move and tilt, it gives 67.227 m⁻¹ and 85.64 MPa, equal to the formulas in all digits shown.

With a completely free rim, the interior curvature exceeds (1) by 0.0070 %, 0.0035 % and 0.0018 % for radii of 400, 800 and 1600 µm. The shift halves when the radius doubles, and extrapolation to infinite radius leaves less than 0.0001 %. Radial equilibrium accounts for this scaling. With $d(rN_r)/dr=N_\theta$ and $N_r(R)=0$, the integral of $N_\theta$ over the radius must vanish. If the rim zone carries a net hoop force $T$, the interior must carry a force per length of about $-T/R$. The radial and hoop bending moments obey the same equation and edge condition, so a net hoop moment in the rim zone is balanced in the same way. The rim zone is about as wide as the plate is thick, whatever the radius, so both net quantities tend to constants for large $R$ and the curvature shift falls as $1/R$. For the example's own radius the curvature shift is about 0.011 %. These small shifts depend on the mesh near the rim: refining it there raises them by about 3 % of their own value, to 0.0072 % and 0.0036 % for 400 and 800 µm and 0.0116 % for the example's radius. At the film's midplane the elastic radial strain, which includes $\epsilon_m$, departs by more than 1 % from its interior value within about 12 µm of the rim, one plate thickness. By the same measure the disturbed zone is wider at the film's free surface, about 18 µm.

A plate calculation with free polynomial radial profiles and the two unequal Poisson ratios tested the choice of a uniform curvature. With the mismatch strain reduced a thousandfold, to stay in the linear regime, its bow agreed with $\kappa R^2/2$ to one part in $10^5$ for both discs.

## Real films and neglected effects

Tensile or compressive stresses of some hundreds of MPa and thicknesses near 1 µm are ordinary for sputtered AlN, and the wafer dimensions are standard. The free thinned disc is less typical, since micromachined plates are usually held at their edges. The formula then generally fails, because the edges are no longer free. If a fully coated plate is clamped flat all round, the term linear in displacement is proportional to $\int\nabla\cdot\mathbf u\,dA$ and $\int\nabla^2w\,dA$. Both reduce to edge integrals of displacement and slope, which vanish. In linear theory the plate stays flat, and the bow is zero instead of 2.10 µm.

The formula also refers $\epsilon_m$ to a flat substrate. A film grown on a free plate, thick or thin, bends it during growth, so later layers are deposited on a strained surface. If each layer arrives with a given stress whatever the strain of that surface, the increments must be added one by one, and the final curvature differs from (1). To first order $\kappa/\kappa_{St}$ is then $1+(1-2m)h$ instead of $1+(1-4m)h$. With each layer arriving at 300 MPa, the ratio is 0.993 instead of 0.984 for an unclamped 525 µm wafer, and 0.62 instead of 0.336 for a film grown directly on the 10 µm plate. If instead the mismatch is fixed relative to the unstrained substrate lattice, as in ideal coherent epitaxy, (1) still holds.

For the example's numbers the other neglected effects are as follows.

- **Finite slopes**, with axisymmetric shapes, lower the bow by 0.2 % for the wafer and 0.8 % for the thinned plate. The bows are 0.08 and 0.18 of the thickness. These figures assume a flat start. With an initial bow of 0.1 of the thickness in the same sense, the change of bow is lowered by 1.4 % for the wafer and 2.5 % for the thinned plate. Loss of axial symmetry at larger bow is not treated here.
- **Temperature.** For a rough difference in thermal expansion of $2\times10^{-6}$ K⁻¹, a 10 K change alters $\epsilon_m$, and with it $\kappa$, by $2\times10^{-5}/6.98\times10^{-4}=2.9$ %.
- **Stress gradient.** A mismatch stress rising linearly by 100 MPa through the film, at the same mean, raises $\kappa$ by 0.01 % for the wafer and 1.4 % for the thinned plate.
- **Piezoelectric stiffening.** With no free charge, $2e\epsilon+\varepsilon E_3=0$, where $e$ is the film's piezoelectric coefficient, $\varepsilon$ its permittivity and $E_3$ the field along its normal. The stress $M_f\epsilon-eE_3$ then corresponds to a modulus $M_f+2e^2/\varepsilon$. Rough values $e=-1$ C/m² and $\varepsilon=10\,\varepsilon_0$ raise 430 GPa to 453 GPa. At fixed $\sigma_m$ this lowers $\kappa$ by 0.1 % for the wafer and 3.7 % for the thinned plate; at fixed $\epsilon_m$ it would instead raise $\kappa$, by 5 % and 1.4 %. The 3.7 % requires the field produced by the release, about $10^7$ V/m or 22 V across the 2 µm film, to remain unscreened. With the film's faces shorted the change is only 0.04 %.
- **Gravity.** A wafer of density 2300 kg/m³ resting on its rim sags by 2.8 µm at the centre, 6.3 % of the bow. In linear theory this contribution cancels when the shapes before and after deposition are subtracted on the same support, apart from the film's small weight and stiffness.

For a single measurement of the wafer, gravity is thus the largest of these effects. For the thinned plate, with the inputs chosen here, it is the open-circuit stiffening, followed by temperature. This order depends on the inputs: a 13 K change or a 270 MPa stress span would match the 3.7 %. The gravity sag of that plate, a few $10^{-6}$ µm, is negligible. The numerical output below lists the values to more digits.

## Table of computed values

```
film: M = 430 GPa, Poisson ratio 0.25
substrate: M = 180 GPa, Poisson ratio 0.28
modulus ratio m = 2.3889
mismatch stress = 300 MPa, strain = 6.9767e-04
-- wafer: hs = 525 um, hf = 1 um, R = 50 mm
h = 0.001905, 4hm = 0.01820
curvature, full formula = 0.035699 1/m
curvature, Stoney = 0.036281 1/m
ratio full/Stoney = 0.98394
radius of curvature = 28.012 m
bow = 44.62 um, bow/thickness = 0.0848
substrate midplane strain = -3.1177e-06
remaining stress (energy) fraction = 0.98207
mean film stress left = 294.62 MPa
stress Stoney would report = 295.18 MPa
finite-slope change of bow = -0.197 %
film stress gradient, change = 0.011 %
open-circuit AlN, change = -0.094 %
-- thin plate: hs = 10 um, hf = 2 um, R = 0.25 mm
h = 0.200000, 4hm = 1.91111
curvature, full formula = 67.227 1/m
curvature, Stoney = 200 1/m
ratio full/Stoney = 0.33613
radius of curvature = 0.014875 m
bow = 2.101 um, bow/thickness = 0.1751
substrate midplane strain = -9.5155e-05
remaining stress (energy) fraction = 0.28546
mean film stress left = 85.64 MPa
stress Stoney would report = 100.84 MPa
finite-slope change of bow = -0.772 %
film stress gradient, change = 1.368 %
open-circuit AlN, change = -3.657 %
-- solid elasticity, thin plate
plane rim: curvature = 67.227 1/m
plane rim: mean film stress = 85.64 MPa
free rim, R = 400 um: curvature +0.0070 %
free rim, R = 800 um: curvature +0.0035 %
free rim, R = 1600 um: curvature +0.0018 %
extrapolated to infinite R: +0.00008 %
R = 250 um: curvature +0.011 %, stress -0.028 %
rim effect on bow = -0.003 %
mesh shift of bow = -0.0005 %
rim zone (1 % strain change) = 11.5 um
-- full/Stoney and first-order estimate, this m
h = 0.001: 0.99151, 0.99144
h = 0.01 : 0.92069, 0.91444
h = 0.1  : 0.52157, 0.14444
h = 0.5  : 0.13746, -3.27778
h = 1.0  : 0.04981, -7.55556
full/Stoney = 0.95 at h = 0.00613
that film on the wafer = 3.216 um
curvature maximum at h = 0.3375 (m = 1: 0.5000)
-- other neglected effects
stress span 100 MPa; open-circuit M = 452.6 GPa
10 K, gap 2e-06 1/K: 2.87 %
wafer sag on a rim support = 2.813 um
sag/bow = 6.30 %
```
